# Finite Permittivity Step for Polarization Coupled to a Squared Nonpolar Order Parameter: a program that tests the result

```python
"""
Result under test: a polarization P coupled to a nonpolar pair (q1,q2) by
-g P (q1^2-q2^2) has a finite susceptibility step 2 kappa^2 g^2/b_eff at T0,
with b_eff = b - 2 kappa g^2 > 0 and c_eff = c + 4 kappa g^2 > 0.
Energy density: alpha s/2 + b s^2/4 + c q1^2 q2^2/2 + d s^3/6
 + P^2/(2 kappa) + h P^2 s/2 - g P(q1^2-q2^2) - E P,
with s=q1^2+q2^2 and alpha=a(T-T0). kappa is the background susceptibility
including eps0; h is an optional biquadratic coupling, zero in the main model.
Units: J/cm^3, MV/cm, uC/cm^2, K, nm; q is dimensionless.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, fsolve, minimize, minimize_scalar

eps0 = const.epsilon_0 * 1e10       # uC/cm^2 per MV/cm
chi0 = 29.0
kappa = eps0 * chi0
a, T0, b, c, d, g = 0.8, 700.0, 400.0, 100.0, 100.0, 6.0
b_eff = b - 2*kappa*g**2
c_eff = c + 4*kappa*g**2
step = 2*kappa**2*g**2/b_eff
assert b_eff > 0 and c_eff > 0


def close(x, y, rel):
    assert abs(x-y) <= rel*abs(y), (x, y, rel)


# Symmetry: average trial couplings over all operations of the parent.
x1, x2, pol = sp.symbols("x1 x2 pol", real=True)
operations = []
for s1 in (-1, 1):
    for s2 in (-1, 1):
        operations.append((s1*x1, s2*x2, pol))
        operations.append((s1*x2, s2*x1, -pol))


def group_average(term):
    total = sum(term.subs(dict(zip((x1, x2, pol), image)), simultaneous=True)
                for image in operations)
    return sp.expand(total/len(operations))


assert sp.expand(group_average(pol*x1**2) - pol*(x1**2-x2**2)/2) == 0
assert group_average(pol*x1*x2) == 0
assert group_average(pol*x1) == 0
for sign in (-1, 1):
    single = pol*x1**2
    image = single.subs({x1: sign*x1, pol: -pol}, simultaneous=True)
    assert sp.expand(single + image) == 0

# Full energy, with derivatives generated from its definition.
al, bb, cc, dd, gg, kk, hh, field = sp.symbols("al bb cc dd gg kk hh field")
ss = x1**2 + x2**2
energy_expr = (al*ss/2 + bb*ss**2/4 + cc*x1**2*x2**2/2 + dd*ss**3/6
               + pol**2/(2*kk) + hh*pol**2*ss/2
               - gg*pol*(x1**2-x2**2) - field*pol)
variables = (x1, x2, pol)
arguments = variables + (al, bb, cc, dd, gg, kk, hh, field)
gradient_expr = [sp.diff(energy_expr, v) for v in variables]
energy_raw = sp.lambdify(arguments, energy_expr, "numpy")
gradient_raw = sp.lambdify(arguments, gradient_expr, "numpy")
hessian_raw = sp.lambdify(arguments, sp.hessian(energy_expr, variables), "numpy")


def model(T, E=0.0, **changes):
    values = dict(b=b, c=c, d=d, h=0.0)
    values.update(changes)
    return (a*(T-T0), values["b"], values["c"], values["d"],
            g, kappa, values["h"], E)


def energy(x, par):
    return float(energy_raw(*x, *par))


def gradient(x, par):
    return np.array(gradient_raw(*x, *par), dtype=float)


def hessian(x, par):
    return np.array(hessian_raw(*x, *par), dtype=float)


def settle(x, par):
    x = np.array(x, dtype=float)
    for _ in range(80):
        change = np.linalg.solve(hessian(x, par), gradient(x, par))
        x -= change
        if np.max(np.abs(change)) < 1e-13:
            break
    assert np.max(np.abs(gradient(x, par))) < 1e-9
    return x


def global_state(T, **changes):
    par = model(T, **changes)
    rng = np.random.default_rng(12)
    candidates = []
    for _ in range(8):
        start = rng.normal(size=3)*np.array([1.0, 1.0, 10.0])
        found = minimize(energy, start, args=(par,), jac=gradient,
                         method="BFGS", options={"gtol": 1e-8})
        candidates.append(settle(found.x, par))
    best = min(candidates, key=lambda x: energy(x, par))
    assert np.linalg.eigvalsh(hessian(best, par))[0] > 0
    return best


def response(T, state, **changes):
    dE = 1e-3*abs(a*(T-T0))/(2*kappa*g)
    plus = settle(state, model(T, dE, **changes))
    minus = settle(state, model(T, -dE, **changes))
    return (plus[2]-minus[2])/(2*dE)


def chi_formula(T):
    if T > T0:
        return kappa
    return kappa + 2*kappa**2*g**2/np.sqrt(b_eff**2-4*d*a*(T-T0))


# Global minimization and numerical response on both sides of T0.
states, responses = {}, {}
for T in (300.0, 650.0, 695.0, 699.5, 700.5, 750.0):
    state = global_state(T)
    states[T], responses[T] = state, response(T, state)
    close(responses[T], chi_formula(T), 2e-5)
    squares = np.sort(state[:2]**2)
    assert squares[0] < 1e-12
    if T < T0:
        u = (-b_eff+np.sqrt(b_eff**2-4*d*a*(T-T0)))/(2*d)
        close(squares[1], u, 1e-7)
        close(abs(state[2]), kappa*g*u, 1e-7)
    else:
        assert squares[1] < 1e-12
close(responses[699.5]-responses[700.5], step, 3e-3)

# Mixing and softening vanish together, leaving a finite ratio.
mixing_data = {}
for T in (650.0, 699.5):
    state = states[T]
    active = int(np.argmax(np.abs(state[:2])))
    H = hessian(state, model(T))
    mixing, stiffness = abs(H[active, 2]), H[active, active]
    ratio = mixing**2/stiffness
    close(ratio, 2*g**2/(b+2*d*state[active]**2), 1e-8)
    close(1/(1/kappa-ratio), responses[T], 2e-5)
    mixing_data[T] = (mixing, stiffness, ratio)

# Bilinear coupling, in contrast, produces a Curie-Weiss law.
lam = 3.0
T1 = T0 + kappa*lam**2/a
linear_eps = {}
for distance in (10.0, 1.0):
    matrix = np.array([[a*(T1+distance-T0), -lam], [-lam, 1/kappa]])
    chi_linear = np.linalg.inv(matrix)[1, 1]
    close(chi_linear, kappa+kappa**2*lam**2/(a*distance), 1e-10)
    linear_eps[distance] = 1+chi_linear/eps0

# Shift of the instability in a probe field, and the thermodynamic relation.
probe = 0.05


def smallest_stiffness(T):
    return np.linalg.eigvalsh(hessian([0, 0, kappa*probe], model(T, probe)))[0]


# The polarization stiffness is smaller than some q stiffnesses; keep q block.
def smallest_q_stiffness(T):
    H = hessian([0, 0, kappa*probe], model(T, probe))
    return np.linalg.eigvalsh(H[:2, :2])[0]


field_shift = brentq(smallest_q_stiffness, T0-1, T0+20)-T0
assert abs(smallest_stiffness(T0+field_shift)) < 1e-9
close(field_shift, 2*kappa*g*probe/a, 1e-9)
polar_slope = abs(states[699.5][2])/0.5
close(polar_slope*field_shift/probe, step, 3e-3)

# First-order case: transition located by equality of minimized energies.
b_first = 100.0
bf_eff = b_first-2*kappa*g**2
reference = global_state(T0-5, b=b_first)


def energy_gap(T):
    par = model(T, b=b_first)
    return energy(settle(reference, par), par)


T_first = brentq(energy_gap, T0+5, T0+20)
first_state = settle(reference, model(T_first, b=b_first))
first_response = response(T_first, first_state, b=b_first)
close(T_first-T0, 3*bf_eff**2/(16*d*a), 1e-7)
close(first_response-kappa, 4*kappa**2*g**2/abs(bf_eff), 1e-4)

# Tricritical divergence from below.
b_tri = 2*kappa*g**2
tri = []
for distance in (5.0, 1.25):
    state = global_state(T0-distance, b=b_tri)
    tri.append(response(T0-distance, state, b=b_tri)-kappa)
    close(tri[-1], kappa**2*g**2/np.sqrt(d*a*distance), 2e-5)
tri_exponent = np.log(tri[1]/tri[0])/np.log(1.25/5.0)
close(tri_exponent, -0.5, 1e-4)

# Ordered nonpolar phase when the anisotropy has the other sign.
c_non = -600.0
cn_eff = c_non+4*kappa*g**2
assert cn_eff < 0 < b_eff+cn_eff/2
non_state = global_state(690.0, c=c_non)
non_step = response(690.0, non_state, c=c_non)-kappa
assert abs(non_state[2]) < 1e-9 and min(non_state[:2]**2) > 1e-3
close(non_step, 4*kappa**2*g**2/abs(cn_eff), 2e-5)

# Biquadratic coupling changes the cold phase, but not the limiting step
# of the continuous transition.
h = 0.2/kappa
deviations = []
for T in (695.0, 699.5):
    state_h = global_state(T, h=h)
    deviations.append(abs(response(T, state_h, h=h)-responses[T]))
assert deviations[1] < 0.01*step
close(deviations[0]/deviations[1], 10.0, 0.15)  # leading linear law, finite u
cold_h = global_state(300.0, h=h)
cold_h_eps = 1+response(300.0, cold_h, h=h)/eps0

# Gaussian fluctuations from the mode free energy above T0.
xi0, thickness = 0.5, 10.0
D = a*T0*xi0**2
thermal = const.k*T0*1e21           # J/cm^3 times nm^3
distance, small_E = 10.0, 1e-3
alpha = a*distance


def mode_change(k):
    x = 2*kappa*g*small_E/(alpha+D*k*k)
    return k*k/(2*np.pi**2)*np.log1p(-x*x)


integral = quad(mode_change, 0, np.inf, epsabs=0, epsrel=1e-8, limit=200)[0]
fluctuation = -thermal*integral/small_E**2
fluct_formula = kappa**2*g**2*thermal/(2*np.pi*D**1.5*np.sqrt(alpha))
close(fluctuation, fluct_formula, 2e-5)
window = distance*(fluctuation/step/0.1)**2
correlation = xi0/np.sqrt(distance/T0)

# Lowest q mode when q is pinned to zero at both film surfaces.
n = 500
dz = thickness/(n+1)
lowest = eigh_tridiagonal(np.full(n, 2*D/dz**2), np.full(n-1, -D/dz**2),
                          select="i", select_range=(0, 0))[0][0]
film_shift = lowest/a
close(film_shift, T0*(np.pi*xi0/thickness)**2, 1e-4)

# Interface layer in series with a short-circuited single-domain film.
layer, eps_layer = 0.5, 20.0
length = thickness+layer/eps_layer
kappa_layer = 1/(1/kappa+layer/(eps_layer*eps0*length))


def circuit(T, external):
    start = states[T]
    u_start = max(start[:2]**2)

    def balance(y):
        P, u, E_film = y
        E_layer = (eps0*E_film+P)/(eps0*eps_layer)
        return [P/kappa-g*u-E_film,
                a*(T-T0)+b*u+d*u*u-2*g*P,
                E_film*thickness+E_layer*layer-external*length]

    y, _, status, message = fsolve(balance, [abs(start[2]), u_start, 0.0],
                                   xtol=1e-12, full_output=True)
    assert np.max(np.abs(balance(y))) < 1e-7, (status, message)
    return y


be_layer = b-2*kappa_layer*g**2
for T in (300.0, 650.0):
    numeric = (circuit(T, 1e-2)[0]-circuit(T, -1e-2)[0])/2e-2
    formula = kappa_layer+2*kappa_layer**2*g**2/np.sqrt(
        be_layer**2-4*d*a*(T-T0))
    close(numeric, formula, 1e-4)
layer_step = 2*kappa_layer**2*g**2/be_layer
P_layer, _, E_film = circuit(300.0, 0.0)
E_layer = (eps0*E_film+P_layer)/(eps0*eps_layer)

# One-way thermionic emission, without back emission from the other electrode,
# compared with displacement current at T0.
barrier, eps_optical, frequency = 1.5, 4.0, 1e6
E_si = probe*1e8


def image_barrier(log_x):
    x = np.exp(log_x)
    return const.e/(16*np.pi*const.epsilon_0*eps_optical*x)+E_si*x


lowering = minimize_scalar(image_barrier, bounds=(np.log(1e-10), np.log(1e-6)),
                           method="bounded", options={"xatol": 1e-9}).fun
close(lowering, np.sqrt(const.e*E_si/(4*np.pi*const.epsilon_0*eps_optical)), 1e-7)
kT = const.k*T0
reduced_barrier = (barrier-lowering)*const.e/kT
supply = quad(lambda y: np.log1p(np.exp(-reduced_barrier-y)), 0, 60,
              epsabs=0, epsrel=1e-9)[0]
current = const.e*const.m_e*kT**2/(2*np.pi**2*const.hbar**3)*supply
eps_below = 1+(kappa+step)/eps0
displacement = 2*np.pi*frequency*const.epsilon_0*eps_below*E_si
loss = current/displacement


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Transition temperature T0", T0, "K")
show("Landau slope a", a, "J/(cm3 K)")
show("Quartic b", b, "J/cm3")
show("Anisotropy c", c, "J/cm3")
show("Sixth-order d", d, "J/cm3")
show("Coupling g", g, "MV/cm")
show("Background susceptibility chi0", chi0)
show("kappa", kappa, "(uC/cm2)/(MV/cm)")
show("b_eff", b_eff, "J/cm3")
show("c_eff", c_eff, "J/cm3")
show("Permittivity just above T0", 1+kappa/eps0)
show("Permittivity limit just below T0", eps_below)
show("Permittivity step", step/eps0)
show("Susceptibility ratio b/b_eff", b/b_eff)
for T in (300.0, 650.0, 699.5, 700.5):
    show(f"Minimized permittivity at {T:g} K", 1+responses[T]/eps0)
show("Polarization at 300 K", abs(states[300.0][2]), "uC/cm2")
show("q squared at 300 K", max(states[300.0][:2]**2))
for T in (650.0, 699.5):
    m, k, r = mixing_data[T]
    print(f"At {T:g} K: |F_qP| {m:.4g} MV/cm; F_qq {k:.4g} J/cm3")
    show("  F_qP^2/F_qq", r, "(MV/cm)/(uC/cm2)")
show("Bilinear coupling lambda", lam, "MV/cm")
show("Bilinear transition T1", T1, "K")
show("Bilinear permittivity 10 K above T1", linear_eps[10.0])
show("Bilinear permittivity 1 K above T1", linear_eps[1.0])
show("First-order case b", b_first, "J/cm3")
show("First-order transition", T_first, "K")
show("First-order permittivity step", (first_response-kappa)/eps0)
show("Tricritical exponent", tri_exponent)
show("Nonpolar case c", c_non, "J/cm3")
show("Nonpolar-phase permittivity step", non_step/eps0)
show("Probe field", probe, "MV/cm")
show("Probe-field transition shift", field_shift, "K")
show("Film thickness", thickness, "nm")
show("Correlation amplitude xi0", xi0, "nm")
show("Fluctuation/step, 10 K above T0", fluctuation/step)
show("Correlation length there", correlation, "nm")
show("Bulk 10-percent fluctuation window, disordered side only", window, "K")
show("Pinned-film lowering of T0", film_shift, "K")
show("Biquadratic kappa*h", kappa*h)
show("300 K permittivity with h", cold_h_eps)
print(f"Interface: {layer:g} nm, permittivity {eps_layer:g}")
show("Susceptibility step with interface", layer_step/eps0)
show("300 K field in film, interface case", E_film, "MV/cm")
show("300 K field in interface", E_layer, "MV/cm")
print(f"Leakage inputs: {barrier:g} eV, optical eps {eps_optical:g}")
show("Leakage test frequency", frequency/1e6, "MHz")
show("One-way leakage/displacement current at T0", loss)
print("tests ok")
```

Printed output:

```
Transition temperature T0: 700 K
Landau slope a: 0.8 J/(cm3 K)
Quartic b: 400 J/cm3
Anisotropy c: 100 J/cm3
Sixth-order d: 100 J/cm3
Coupling g: 6 MV/cm
Background susceptibility chi0: 29
kappa: 2.5677 (uC/cm2)/(MV/cm)
b_eff: 215.12 J/cm3
c_eff: 469.75 J/cm3
Permittivity just above T0: 30
Permittivity limit just below T0: 54.922
Permittivity step: 24.922
Susceptibility ratio b/b_eff: 1.8594
Minimized permittivity at 300 K: 42.843
Minimized permittivity at 650 K: 51.484
Minimized permittivity at 699.5 K: 54.879
Minimized permittivity at 700.5 K: 30
Polarization at 300 K: 15.587 uC/cm2
q squared at 300 K: 1.0117
At 650 K: |F_qP| 4.979 MV/cm; F_qq 149.6 J/cm3
  F_qP^2/F_qq: 0.16573 (MV/cm)/(uC/cm2)
At 699.5 K: |F_qP| 0.5172 MV/cm; F_qq 1.488 J/cm3
  F_qP^2/F_qq: 0.17983 (MV/cm)/(uC/cm2)
Bilinear coupling lambda: 3 MV/cm
Bilinear transition T1: 728.89 K
Bilinear permittivity 10 K above T1: 113.77
Bilinear permittivity 1 K above T1: 867.72
First-order case b: 100 J/cm3
First-order transition: 716.88 K
First-order permittivity step: 126.34
Tricritical exponent: -0.5
Nonpolar case c: -600 J/cm3
Nonpolar-phase permittivity step: 46.57
Probe field: 0.05 MV/cm
Probe-field transition shift: 1.9258 K
Film thickness: 10 nm
Correlation amplitude xi0: 0.5 nm
Fluctuation/step, 10 K above T0: 0.035312
Correlation length there: 4.1833 nm
Bulk 10-percent fluctuation window, disordered side only: 1.247 K
Pinned-film lowering of T0: 17.272 K
Biquadratic kappa*h: 0.2
300 K permittivity with h: 31.269
Interface: 0.5 nm, permittivity 20
Susceptibility step with interface: 20.487
300 K field in film, interface case: -0.39744 MV/cm
300 K field in interface: 7.9487 MV/cm
Leakage inputs: 1.5 eV, optical eps 4
Leakage test frequency: 1 MHz
One-way leakage/displacement current at T0: 0.0012356
tests ok
```
